# Alloy composition and relaxation from one asymmetric reciprocal-space map, part 2

The composition $x$ and relaxation $R$ of a uniform cubic alloy layer on a thick, unstrained (001) substrate are found from an asymmetric diffraction peak, with the layer tilt taken from a 004 map. Lengths are in nm and wave numbers in $\mathrm{nm^{-1}}$.

The layer has in-plane spacing $a_\parallel$, normal spacing $a_\perp$ and unstrained spacing $a_0(x)=a_A+\Delta x$ (Vegard's law; $a_A$ is that of pure component A). The substrate spacing is $a_s$, and $f=a_0-a_s$. The stiffnesses $C_{11}$, $C_{12}$ are linear in $x$; $D=2C_{12}/C_{11}$ and $D'=dD/dx$. The surface is traction-free ($\sigma_{zz}=0$). Strains $\varepsilon_\parallel$, $\varepsilon_\perp$ are relative to $a_0$. Then

$$
R=\frac{a_\parallel-a_s}{a_0-a_s}, \tag{1}
$$

$$
a_0=\frac{a_\perp+D\,a_\parallel}{1+D}. \tag{5}
$$

With Vegard's law, (5) becomes a quadratic equation for $x$. Its balance is $G(x)$, the left side of (5) minus the right, at fixed measured spacings.

The scattering vector has length $Q=2k\sin\theta$, with $k=2\pi/\lambda$ and $\lambda$ the wavelength. In the layer's axes its in-plane and normal components are

$$
Q_x=\frac{2\pi H}{a_\parallel},\qquad H=\sqrt{h^2+k_M^2},\qquad Q_z=\frac{2\pi l}{a_\perp}, \tag{2}
$$

where $h,k_M,l$ are the Miller indices. Its angle from the layer normal is

$$
\phi=\theta-\omega-\tau. \tag{3}
$$

Here $2\theta$ is the detector angle and $\omega$ the incidence angle to the surface, with its zero set so that the substrate's 004 peak has $\omega=\theta$. The layer tilt towards $+\hat{\mathbf x}$ is $\tau=\theta_{004}-\omega_{004}$, from the layer's 004 peak.

The example is SiGe on Si(001), reflection 224, with Cu K$\alpha_1$ radiation and $k=40.784$: $2\theta=86.60^\circ$, $\omega=7.82^\circ$, $\tau=0.04^\circ$, $\phi=35.44^\circ$; $a_\parallel=0.547871$, $a_\perp=0.551441$, $a_A=a_s=0.543102$, $\Delta=0.022698$, $f=0.006792$; $D=0.7644$, $D'=-0.024$, $x=0.299$, $R=0.702$.

### When both quantities can be resolved

Regard the spacings as functions of $x$ and $R$:

$$
a_\parallel=a_s+Rf,\qquad a_\perp=(1+D)a_0-Da_\parallel .
$$

Since $df/dx=\Delta$ and $a_0-a_\parallel=(1-R)f$, the derivatives are

$$
\begin{aligned}
\partial_xa_\parallel&=R\Delta, & \partial_Ra_\parallel&=f,\\
\partial_xa_\perp&=M-DR\Delta, & \partial_Ra_\perp&=-Df,
\end{aligned}
$$

with

$$
M=(1+D)\Delta+D'(1-R)f. \tag{10}
$$

The second term of $M$ comes from differentiating $D$ in $D(a_0-a_\parallel)$. The Jacobian determinant is

$$
R\Delta(-Df)-f(M-DR\Delta)=-fM .
$$

A finite-difference derivative of the stiffness-tensor model agreed with this result to better than one part in $10^4$ for the example.

The determinant vanishes when $f=0$. A lattice-matched layer has no relaxation to measure, although its composition can still be found as long as $M\ne0$. Close to matching, $R$ is formally defined but is a quotient of two small lengths.

### The direction of relaxation in the map

If a layer relaxes at fixed composition, (5) gives $da_\perp=-D\,da_\parallel$. From $Q_x\propto1/a_\parallel$ and $Q_z\propto1/a_\perp$,

$$
dQ_x=-Q_x\frac{da_\parallel}{a_\parallel},\qquad
dQ_z=-Q_z\frac{da_\perp}{a_\perp}=+DQ_z\frac{da_\parallel}{a_\perp}.
$$

The peak therefore moves with slope

$$
\left.\frac{dQ_z}{dQ_x}\right|_x=-D\,\frac{Q_z}{Q_x}\,\frac{a_\parallel}{a_\perp}. \tag{11}
$$

For the example this is $-0.7644(1.4051)(0.9935)=-1.067$. Within this model, regions of one composition but slightly different relaxation spread the peak along this direction.

### Propagation of angular errors

At fixed wavelength, $\delta Q/Q=\cot\theta\,\delta\theta$. Differentiating $a_\parallel\propto1/(Q\sin\phi)$ and $a_\perp\propto1/(Q\cos\phi)$ gives

$$
\begin{aligned}
\delta a_\parallel&=-a_\parallel(\cot\theta\,\delta\theta+\cot\phi\,\delta\phi),\\
\delta a_\perp&=-a_\perp(\cot\theta\,\delta\theta-\tan\phi\,\delta\phi).
\end{aligned} \tag{12}
$$

The relation $(1+D)a_0=a_\perp+Da_\parallel$, differentiated with the dependence of $D$ on $x$ included, reads

$$
[(1+D)\Delta+D'(a_0-a_\parallel)]\,\delta x=\delta a_\perp+D\,\delta a_\parallel .
$$

The bracket is $M$. Differentiating $a_\parallel=a_s+Rf$ gives the second relation, so that

$$
\delta x=\frac{\delta a_\perp+D\,\delta a_\parallel}{M},\qquad
\delta R=\frac{\delta a_\parallel-R\Delta\,\delta x}{f}. \tag{13}
$$

The instrument angles enter through $\delta\theta=\tfrac12\delta(2\theta)$ and $\delta\phi=\tfrac12\delta(2\theta)-\delta\omega-\delta\tau$. An error in $2\theta$ that is independent of the other two thus acts on both $\theta$ and $\phi$, and the two effects must be added before squaring. A detector zero error shared with the 004 map is different: it cancels in $\phi$. If the zero of $\omega$ is set independently of the detector, $\tau$ changes by $\tfrac12\delta(2\theta)$; if it is set from the detector reading of the substrate peak, $\omega$ changes by this amount instead.

For the example, $M=0.0400$ nm, $\cot\theta=1.061$ and $\cot\phi=1.405$. Let $2\theta$, $\omega$ and $\tau$ have independent standard errors of $0.005^\circ$, or $8.73\times10^{-5}$ rad. Equations (12) and (13) give these contributions:

- An error in $2\theta$ gives $\delta x=-0.00134$ and $\delta R=-0.0055$.
- An error in $\omega$ gives $\delta x=+0.00043$ and $\delta R=+0.0089$.
- An error in $\tau$ has the same effect as one in $\omega$.

Adding the squares,

$$
\sigma_x=\sqrt{0.00134^2+2(0.00043)^2}=0.0015,
$$

$$
\sigma_R=\sqrt{0.0055^2+2(0.0089)^2}=0.014 .
$$

Each source moves $x$ and $R$ in the same direction, so their errors are correlated, with coefficient 0.745. Sixty thousand random sets of angular errors, passed through the complete inversion, reproduced both standard errors within 2 percent. The relaxation is less certain in absolute terms mainly because $\delta R$ is divided by $f=0.0068$ nm, whereas $\delta x$ is divided by the larger length $M=0.0400$ nm. For errors in $\omega$ and $\tau$, the two terms in the numerator of $\delta x$ also partly cancel.

### What an ignored tilt does

If the tilt is left out of (3), the angle $\phi$ is read too large by $\tau$, while $\theta$ is unaffected. Setting $\delta\phi=\tau$ and $\delta\theta=0$ in (12) and (13) gives

$$
\delta x=\frac{\tau\,(a_\perp\tan\phi-Da_\parallel\cot\phi)}{M}. \tag{14}
$$

For 224 the bracket is $0.3925-0.5884=-0.1959$ nm. The rate is $-4.90$ per radian, or $-0.0855$ per degree. Ignoring the example's tilt of $0.04^\circ$ shifts $x$ by $-0.0034$ and $R$ by $-0.072$, an absolute change of 7 percentage points in relaxation.

The composition error vanishes to first order when

$$
\tan^2\phi=D\,\frac{a_\parallel}{a_\perp}. \tag{15}
$$

The map shows why. A small tilt moves the peak at right angles to $\mathbf Q$, with slope $dQ_z/dQ_x=-Q_x/Q_z=-\tan\phi$. Relaxation at fixed composition moves it with the slope (11), which is $-D\cot\phi\,(a_\parallel/a_\perp)$. Under condition (15) the two directions coincide, and an ignored tilt is mistaken for a change of relaxation at constant $x$.

For the example, (15) gives $\phi=41.1^\circ$. The 335 reflection has $\tan\phi=(3\sqrt2/5)(a_\perp/a_\parallel)=0.854$, or $\phi=40.5^\circ$. For the same layer and tilt it shifts $x$ by $-0.0003$, a tenth of the 224 value. The shift of $R$ is still $-0.065$, so changing the reflection does not replace a tilt measurement when relaxation is wanted.

The 004 peak provides a further check. Its Bragg angle follows from $a_\perp$ through $\sin\theta_{004}=4\pi/(ka_\perp)$, which gives $2\theta_{004}=67.94^\circ$ for the example. Had the tilt been ignored, $a_\perp$ would have come out too large by the fraction $\tau\tan\phi=5.0\times10^{-4}$. The predicted $2\theta_{004}$ would then be too small by $2\tan\theta_{004}$ times this fraction, or $0.038^\circ$. A disagreement of this size suggests a wrong tilt, although angular calibration errors and refraction can also contribute.

### Unequal relaxation in the two directions

Misfit dislocations can relax the two in-plane $\langle110\rangle$ directions by different amounts. Let the spacings along them, expressed as cubic cell lengths, be $a_1$ and $a_2$. The sum of the two in-plane normal strains does not depend on the choice of perpendicular axes. The in-plane shear relative to the cube axes does not contribute to $\sigma_{zz}$ in a cubic crystal. The free-surface condition is therefore

$$
C_{11}(a_\perp-a_0)+C_{12}(a_1+a_2-2a_0)=0,
$$

and solving for the unstrained spacing gives

$$
a_0=\frac{C_{11}a_\perp+C_{12}(a_1+a_2)}{C_{11}+2C_{12}}. \tag{16}
$$

Maps at both $\langle110\rangle$ azimuths supply $a_1$ and $a_2$. Using $a_1$ for both directions makes $a_0$ wrong by $D(a_1-a_2)/[2(1+D)]$. Suppose the relaxation is 0.702 along the mapped direction and 0.10 lower along the other. Then $a_1-a_2=0.10f=0.00068$ nm, and the error in $a_0$ is $0.00015$ nm. The composition is overestimated by 0.0065, and the relaxation along the mapped direction is underestimated by 0.015.

### Departure from Vegard's law and elastic uncertainty

A downward bow of the alloy spacing can be written $a_0(x)=a_A+\Delta x-b\,x(1-x)$. For SiGe a rough value is $b=0.0027$ nm. The measured spacings fix $a_0$ through (5), before Vegard's law is used, apart from the weak dependence of $D$ on $x$. The bow therefore changes the composition assigned to that $a_0$, but hardly the relaxation. Solving with the bow included raises $x$ by 0.026, to 0.325, and changes $R$ by less than 0.0001. The shift in $x$ is about 18 times its angular standard error. For this alloy the bowed law should replace the straight line whenever composition is wanted to better than a few hundredths.

An error in the elastic ratio acts through $\delta a_0=\delta D\,(a_\parallel-a_\perp)/(1+D)^2$, which vanishes for a fully relaxed layer. Raising $C_{12}$ by 5 percent gives $\delta D=0.038$. It lowers $x$ by 0.0019 and raises $R$ by 0.0045.

Quadratic elasticity would add a term $\beta\varepsilon_\parallel^2$ to $\varepsilon_\perp$. For $\beta=1$, allowing for it changes $x$ by $-0.0002$ and $R$ by $+0.0004$. To first order the shifts scale with $\beta$, whose value for this alloy is not determined here.

### Refraction

Inside the layer the wave number is $(1-\eta)k$, with $\eta$ the refractive decrement. The component along the surface is conserved. For a beam at angle $\alpha$ to the surface, the normal component inside is

$$
k\sqrt{(1-\eta)^2-\cos^2\alpha}\simeq k\left(\sin\alpha-\frac{\eta}{\sin\alpha}\right),
$$

which holds for $\eta\ll\sin^2\alpha$. Adding the incident and diffracted beams,

$$
\delta Q_z=-k\eta\left[\frac1{\sin\omega}+\frac1{\sin(2\theta-\omega)}\right].
$$

Treating all electrons as free gives $\eta=9.97\times10^{-6}$. The bracket is 8.37, so $\delta Q_z=-0.0034\ \mathrm{nm^{-1}}$. Correcting for this raises $x$ by 0.0010 and lowers $R$ by 0.0024. These are the shifts for absolute angles. Calibration against the substrate peak, which is itself refracted, changes the correction by an amount not evaluated here. At incidence angles closer to grazing, the factor $1/\sin\omega$ makes the effect larger.

### Relaxation at growth temperature

The measured $R$ belongs to the temperature of the measurement. Suppose that dislocations stop moving when growth ends, so that during cooling by $T_c$ the layer follows the substrate in its plane. Let $\alpha_s$ and $\alpha_f$ be the constant expansion coefficients of substrate and layer. At growth temperature the substrate and in-plane spacings were larger by the factor $1+\alpha_sT_c$, and the unstrained layer spacing by $1+\alpha_fT_c$. Therefore

$$
R_{\rm growth}=\frac{(a_\parallel-a_s)(1+\alpha_sT_c)}{a_0(1+\alpha_fT_c)-a_s(1+\alpha_sT_c)} .
$$

Rough coefficients of 2.6 and $5.9\times10^{-6}\ \mathrm{K^{-1}}$ for Si and Ge, interpolated to the example's composition, give $\alpha_f=3.6\times10^{-6}\ \mathrm{K^{-1}}$. For a chosen cooling interval of 600 K, the denominator is about 0.0003 nm larger than $f$, and $R_{\rm growth}=0.670$. The room-temperature value of 0.702 thus includes about 0.03 of thermal origin. By the same mechanism, a layer with $a_0>a_s$ that is fully relaxed at growth temperature shows $R>1$ after cooling if it contracts more than its substrate. (For $a_0<a_s$ the same contraction gives $R<1$.) A value slightly above one is therefore no reason to reject a fit.

### Comparison with real SiGe layers

A Ge content near 30 percent and a mismatch $f/a_s$ of 1.25 percent lie in the range used for SiGe buffer layers on silicon. The material inputs are rough, and the peak angles are chosen, so the result describes no particular wafer. Of the neglected effects sized in this second half, the assumption that moves the composition most is the straight-line Vegard law: it gives 29.9 percent Ge where the bowed law gives 32.5. For relaxation the largest shift is the 0.07 from an ignored tilt. The assumed angular error of $0.005^\circ$ may be optimistic for a layer whose peak is broadened by dislocations. To first order, $\sigma_x$ and $\sigma_R$ grow in proportion if all three angular errors grow together. A graded layer breaks the assumption of uniformity. For weak grading its mean peak position gives approximately the average composition. The measured intensity is weighted towards the Ge-rich parts, which scatter more strongly. This bias grows roughly as the square of the composition range: a range of 0.2 raises the apparent $x$ by roughly 0.007, several times the angular standard error. The relaxation found from it is that of a uniform layer with the same mean peak, and under strong grading this can differ clearly from the mean of the local values. To follow the grading, the peak must be resolved into parts and the formulas applied to each. The main values are collected in the numerical output.

## Computed results

```
Cu K-alpha1 wavelength: 0.1540593 nm
Si spacing: 0.543102 nm
Ge spacing (rough input): 0.5658 nm
Si C11, C12, C44 (rough inputs): 166.0 64.0 80.0 GPa
Ge C11, C12, C44 (rough inputs): 129.0 48.0 67.0 GPa
Si 224 2theta, omega: 88.028, 8.750 deg
layer 224 2theta, omega (chosen): 86.60, 7.82 deg
layer tilt (chosen): 0.04 deg
phi after tilt correction: 35.440 deg
Qx, Qz after tilt correction: 32.4375, 45.5765 1/nm
a_par: 0.547871 nm
a_perp: 0.551441 nm
quadratic coefficients x^2, x, 1: -1.56616, 7.13432, -1.99460 GPa nm
Ge fraction x: 0.2992 (dimensionless)
Ge content: 29.92 percent
second root of quadratic: 4.256 (dimensionless)
D at x: 0.7644 (dimensionless)
dD/dx at x: -0.0240 (dimensionless)
unstrained spacing a0: 0.549894 nm
a0 minus a_s: 0.006792 nm
relaxation R: 0.7021 (dimensionless)
relaxation: 70.2 percent
in-plane strain: -0.3679 percent
normal strain: 0.2813 percent
predicted layer 004 2theta: 67.939 deg
smallest balance slope / Delta: 0.9982 (ratio)
relaxation-line slope dQz/dQx: -1.0670 (dimensionless)
x if a_perp read as fully strained: 0.2080 (fraction)
x if a_perp read as fully relaxed: 0.3674 (fraction)
assumed error of each angle: 0.005 deg
standard errors of x, R: 0.00147, 0.0137 (fractions)
correlation of x and R errors: 0.745 (dimensionless)
largest round-trip error x 1e12: 0.14 (fraction)
224 dx/dtilt if ignored: -0.0855 per deg
224 ignored example tilt, dx, dR: -0.00340, -0.0719 (fractions)
335 dx/dtilt if ignored: -0.0085 per deg
335 ignored example tilt, dx, dR: -0.00032, -0.0652 (fractions)
phi where x is tilt-insensitive: 41.07 deg
Vegard bowing (rough input): 0.0027 nm
bowing included, dx, dR: +0.02614, -0.00007 (fractions)
C12 raised 5 percent, dx, dR: -0.00189, +0.00447 (fractions)
refractive decrement x 1e6: 9.97 (dimensionless)
refraction without Si reference, dx, dR: +0.00103, -0.00241 (fractions)
quadratic strain, unit coefficient, dx, dR: -0.00019, +0.00044 (fractions)
other azimuth R lower by 0.10, dx, dR: +0.00649, -0.01491 (fractions)
expansion Si, Ge (rough): 2.6, 5.9 1e-6/K
cooling interval (chosen): 600 K
R at growth temperature: 0.6700 (dimensionless)
```
